# Spin Hall conductivity with competing Rashba and Dresselhaus couplings: a program that tests the result

```python
# Result under test: for H = hbar^2 k^2/2m + alpha(ky sx - kx sy) + beta(kx sx - ky sy)
# with both spin branches occupied and a slow field along x, the clean spin Hall
# conductivity is (e/8 pi) sign(alpha^2 - beta^2), and zero at alpha = beta.
# Electron charge is -e; spin current J_i = (hbar/2)(hbar k_i/m) sz; J_y = sigma E_x.
# alpha, beta: Rashba and Dresselhaus couplings (meV nm); gamma: cubic coupling (meV nm^3);
# psi: angle of the field from x. Conductivities are held in units of e/(8 pi).
# drive_sq = (hbar s)^2 for a field exp(s t), or -(hbar omega)^2 for an ac field.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.array([[1, 0], [0, -1]], complex)
MEV = 1e-3 * const.e
HBAR = const.hbar / MEV * 1e12                     # meV ps
mass_ratio = 0.067
mass = mass_ratio * const.m_e
KIN = const.hbar**2 / (2 * mass) / MEV * 1e18      # hbar^2/2m in meV nm^2
density_cm2 = 2e11
kF = np.sqrt(2 * np.pi * density_cm2 * 1e-14)      # 1/nm
EF = KIN * kF**2                                   # meV, spin-orbit shift neglected
beta0, gamma0 = 0.40, 10.0
alphas = (0.20, 0.40, 0.60)


def so_field(alpha, beta, gamma, kx, ky):
    bx = alpha * ky + beta * kx - gamma * kx * ky**2
    by = -alpha * kx - beta * ky + gamma * ky * kx**2
    return bx, by


def so_matrix(alpha, beta, gamma, kx, ky):
    bx, by = so_field(alpha, beta, gamma, kx, ky)
    return np.asarray(bx)[..., None, None] * SX + np.asarray(by)[..., None, None] * SY


def lower_branch_current(alpha, beta, gamma, k, phi, psi=0.0, drive_sq=0.0):
    """Linear response of one lower-branch state, from numerical eigenvectors.
    Returns spin currents along and across the field, per eE (nm^2)."""
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    energy, vec = np.linalg.eigh(so_matrix(alpha, beta, gamma, kx, ky))
    h = 1e-4
    ex, ey = np.cos(psi), np.sin(psi)
    dH = (so_matrix(alpha, beta, gamma, kx + h * ex, ky + h * ey)
          - so_matrix(alpha, beta, gamma, kx - h * ex, ky - h * ey)) / (2 * h)
    low, up = vec[..., :, 0], vec[..., :, 1]
    sz_lu = np.einsum('...i,ij,...j->...', low.conj(), SZ, up)
    dh_ul = np.einsum('...i,...ij,...j->...', up.conj(), dH, low)
    gap = energy[..., 1] - energy[..., 0]
    spin = -2 * np.imag(sz_lu * dh_ul) / (gap**2 + drive_sq)
    return KIN * (kx * ex + ky * ey) * spin, KIN * (ky * ex - kx * ey) * spin


def fermi_radius(branch, alpha, beta, gamma, phi):
    lo, hi = np.full_like(phi, 0.5 * kF), np.full_like(phi, 1.5 * kF)
    for _ in range(60):
        mid = (lo + hi) / 2
        b = np.hypot(*so_field(alpha, beta, gamma, mid * np.cos(phi), mid * np.sin(phi)))
        above = KIN * mid**2 + branch * b > EF
        hi, lo = np.where(above, mid, hi), np.where(above, lo, mid)
    return (lo + hi) / 2


def conductivity(alpha, beta, gamma=0.0, psi=0.0, drive_sq=0.0, radii=None, n=1200):
    """Zero-temperature (longitudinal, Hall) spin conductivity in e/(8 pi)."""
    phi = (np.arange(n) + 0.5) * 2 * np.pi / n
    if radii is None:
        inner = fermi_radius(+1, alpha, beta, gamma, phi)
        outer = fermi_radius(-1, alpha, beta, gamma, phi)
    else:
        inner, outer = np.full(n, radii[0]), np.full(n, radii[1])
    x, w = np.polynomial.legendre.leggauss(6)
    half = (outer - inner)[:, None] / 2
    k = (outer + inner)[:, None] / 2 + half * x
    parts = lower_branch_current(alpha, beta, gamma, k, phi[:, None], psi, drive_sq)
    weight = half * w * k * (2 * np.pi / n) / (4 * np.pi**2)
    return tuple(8 * np.pi * np.sum(weight * p) for p in parts)


def smooth_formula(alpha, beta, drive_sq):
    d2 = drive_sq / (4 * kF**2)
    return (alpha**2 - beta**2) / np.sqrt(((alpha - beta)**2 + d2) * ((alpha + beta)**2 + d2))


def winding(alpha, beta, gamma=0.0):
    phi = np.linspace(0, 2 * np.pi, 4001)
    bx, by = so_field(alpha, beta, gamma, kF * np.cos(phi), kF * np.sin(phi))
    theta = np.unwrap(np.arctan2(by, bx))
    return (theta[-1] - theta[0]) / (2 * np.pi)


# Spin tilt: real-time Schroedinger evolution against the precession formula
a, b, rate, shift = 0.6, 0.4, 0.1, 1e-5            # meV nm, meV nm, 1/ps, 1/nm
k0x, k0y = 0.07, 0.08


def evolve(t, psi_t):
    H = so_matrix(a, b, 0.0, k0x - shift * np.exp(rate * t), k0y)
    return -1j / HBAR * (H @ psi_t)


t0 = -120.0
start = np.linalg.eigh(so_matrix(a, b, 0.0, k0x - shift * np.exp(rate * t0), k0y))[1][:, 1]
final = solve_ivp(evolve, (t0, 0.0), start.astype(complex), method='DOP853',
                  rtol=1e-11, atol=1e-13).y[:, -1]
tilt_evolved = np.real(final.conj() @ SZ @ final)
bmag = np.hypot(*so_field(a, b, 0.0, k0x, k0y))
omega_spin = 2 * bmag / HBAR
force = HBAR * rate * shift                        # eE at t = 0
tilt_formula = (-force * (a**2 - b**2) * k0y / (2 * bmag**3)
                * omega_spin**2 / (omega_spin**2 + rate**2))
assert abs(tilt_evolved / tilt_formula - 1) < 3e-3  # nonlinear and start-up remainders

# Shell width between the two Fermi contours
angles = np.linspace(0.1, 6.1, 25)
width = fermi_radius(-1, a, b, 0, angles) - fermi_radius(+1, a, b, 0, angles)
g = np.sqrt(a**2 + b**2 + 2 * a * b * np.sin(2 * angles))
assert np.allclose(width, g / KIN, rtol=1e-8)

# Sign rule, jump, zero, winding, longitudinal part and field direction
clean = {al: conductivity(al, beta0) for al in alphas + (0.0, 0.39, 0.41)}
for al, (longitudinal, hall) in clean.items():
    sign = np.sign(al - beta0)
    assert abs(hall - sign) < 1e-5
    if sign:
        ratio = min(al, beta0) / max(al, beta0)
        assert abs(longitudinal + sign * ratio) < 1e-5
        assert abs(winding(al, beta0) - sign) < 1e-8
        for psi in (0.4, -np.pi / 4, np.pi / 4):
            expected = sign * (1 + ratio * np.sin(2 * psi))
            assert abs(conductivity(al, beta0, psi=psi)[1] - expected) < 1e-5

# Spin rotation that exchanges the couplings and reverses sz
U = (SX - SY) / np.sqrt(2)
assert np.allclose(U @ so_matrix(0.7, 0.2, 0, 0.3, -0.5) @ U.conj().T,
                   so_matrix(0.2, 0.7, 0, 0.3, -0.5))
assert np.allclose(U @ SZ @ U.conj().T, -SZ)

# Spin torque identities behind the dc cancellation by scattering
H = so_matrix(0.7, 0.2, 0, 0.3, -0.5)
assert np.allclose(0.5j * (H @ SX - SX @ H), -(0.7 * 0.3 + 0.2 * -0.5) * SZ)
assert np.allclose(0.5j * (H @ SY - SY @ H), -(0.7 * -0.5 + 0.2 * 0.3) * SZ)

# Finite switching rate and finite frequency
switch_energy = 0.02                               # hbar s, meV
switched = {}
for al in (0.30, 0.35, 0.40, 0.45, 0.50):
    switched[al] = conductivity(al, beta0, drive_sq=switch_energy**2)[1]
    assert abs(switched[al] - smooth_formula(al, beta0, switch_energy**2)) < 1e-3
freq_GHz = 4.0
photon = const.h * freq_GHz * 1e9 / MEV            # meV
ac = {al: conductivity(al, beta0, drive_sq=-photon**2)[1] for al in alphas}
for al in (0.20, 0.60):
    assert abs(ac[al] - smooth_formula(al, beta0, -photon**2)) < 1e-3
assert abs(ac[0.40]) < 1e-5

# Temperature larger than the spin splitting, with E_F still many kT
temperature = 4.0
kT = const.k * temperature / MEV
x, w = np.polynomial.legendre.leggauss(400)
k = 0.1 * (x + 1)[None, :]
phi = ((np.arange(120) + 0.5) * 2 * np.pi / 120)[:, None]
thermal = {}
for al in (0.20, 0.60):
    b_th = np.hypot(*so_field(al, beta0, 0, k * np.cos(phi), k * np.sin(phi)))
    f_low = 1 / (np.exp((KIN * k**2 - b_th - EF) / kT) + 1)
    f_up = 1 / (np.exp((KIN * k**2 + b_th - EF) / kT) + 1)
    cur = lower_branch_current(al, beta0, 0, k, phi)[1]
    thermal[al] = 8 * np.pi * np.sum(0.1 * w * k * (f_low - f_up) * cur) / (120 * 2 * np.pi)
    assert abs(thermal[al] - np.sign(al - beta0)) < 1e-4

# Only the lower branch occupied: the universal size is lost
strong = 100.0                                     # meV nm, pure Rashba
E_so = strong**2 / (4 * KIN)
rings = np.sort(np.roots([KIN, -strong, 0.5 * E_so]).real)
lower_only = conductivity(strong, 0.0, radii=rings)[1]
assert abs(lower_only - np.sqrt(1 - 0.5)) < 1e-6
assert abs(conductivity(0.0, strong, radii=rings)[1] + lower_only) < 1e-6

# Cubic Dresselhaus coupling: shifted sign change, nearly unchanged size
alpha_cross = beta0 - gamma0 * kF**2 / 2
for step in (-0.03, 0.03):
    value = conductivity(alpha_cross + step, beta0, gamma0)[1]
    assert abs(value - np.sign(step)) < 2e-2
    assert abs(winding(alpha_cross + step, beta0, gamma0) - np.sign(step)) < 1e-8
cubic = {al: conductivity(al, beta0, gamma0)[1] for al in alphas}
cubic_ac = {al: conductivity(al, beta0, gamma0, drive_sq=-photon**2)[1] for al in (0.2, 0.6)}

# Sizes for the example
mobility = 5e6                                     # cm^2/Vs
tau = mass * mobility * 1e-4 / const.e             # s
field_Vcm = 0.1
sheet = const.e**2 / (4 * np.pi * const.hbar)      # (2e/hbar)(e/8pi), S
kz_sq = beta0 / gamma0
to_GHz = MEV / const.h / 1e9
gap_min = 2 * kF * abs(0.20 - beta0)
gap_cubic = 2 * kF * abs(beta0 - 0.20 - gamma0 * kF**2 / 2)
displacement = field_Vcm * 100 * const.e / (const.hbar * 2 * np.pi * freq_GHz * 1e9) * 1e-9

print(f"effective mass: {mass_ratio} m_e; density: {density_cm2:.1e} cm^-2")
print(f"beta: {beta0:.2f} meV nm; cubic gamma: {gamma0:.1f} meV nm^3")
print(f"Fermi wavevector: {kF:.4f} nm^-1; Fermi energy: {EF:.2f} meV")
print(f"spin tilt, evolved / formula: {tilt_evolved:.5e} / {tilt_formula:.5e}")
print("Clean slow-field Hall value, units e/(8 pi):")
for al in (0.0, 0.20, 0.39, 0.40, 0.41, 0.60):
    print(f"  alpha = {al:.2f} meV nm: {clean[al][1] + 0.0:+.5f}")
for al in (0.20, 0.60):
    print(f"winding of spin-orbit field, alpha = {al:.2f} meV nm: {winding(al, beta0):+.3f}")
    print(f"longitudinal spin response there: {clean[al][0]:+.4f} e/(8 pi)")
    for deg in (45, -45):
        v = conductivity(al, beta0, psi=np.radians(deg))[1]
        print(f"  Hall value, field at {deg:+d} deg: {v:+.4f} e/(8 pi)")
print(f"Switched field, hbar s = {switch_energy} meV, units e/(8 pi):")
for al, v in switched.items():
    print(f"  alpha = {al:.2f} meV nm: {v:+.4f}")
print(f"width delta = hbar s/(2 kF): {switch_energy / (2 * kF):.4f} meV nm")
print(f"e/(8 pi) as sheet conductance (times 2e/hbar): {sheet * 1e6:.3f} uS")
print(f"current per width at {field_Vcm} V/cm: {sheet * field_Vcm * 100 * 1e3:.4f} nA/um")
print(f"drive frequency: {freq_GHz:.1f} GHz; photon energy: {photon:.5f} meV")
for al in alphas:
    print(f"  ac Hall value, alpha = {al:.2f} meV nm: {ac[al]:+.4f} e/(8 pi)")
print(f"smallest splitting, alpha = 0.20: {gap_min:.4f} meV = {gap_min * to_GHz:.2f} GHz")
print(f"same with cubic term: {gap_cubic:.4f} meV = {gap_cubic * to_GHz:.2f} GHz")
print(f"cubic term moves sign change to alpha = {alpha_cross:.4f} meV nm")
for al in alphas:
    print(f"  with cubic term, alpha = {al:.2f} meV nm: {cubic[al]:+.4f} e/(8 pi)")
for al, v in cubic_ac.items():
    print(f"  cubic and ac together, alpha = {al:.2f} meV nm: {v:+.4f} e/(8 pi)")
print(f"mobility: {mobility:.1e} cm^2/Vs; transport time: {tau * 1e12:.1f} ps")
print(f"omega tau: {2 * np.pi * freq_GHz * 1e9 * tau:.2f}; hbar/tau: {HBAR / (tau * 1e12):.5f} meV")
print(f"temperature: {temperature:.1f} K; kT: {kT:.4f} meV; EF/kT: {EF / kT:.1f}")
print(f"thermal Hall values, alpha 0.20, 0.60: {thermal[0.2]:+.6f}, {thermal[0.6]:+.6f} e/(8 pi)")
print(f"hard-wall well width for beta/gamma: {np.pi / np.sqrt(kz_sq):.2f} nm")
print(f"second subband above first: {3 * KIN * kz_sq:.1f} meV")
print(f"field-driven k displacement: {displacement:.2e} nm^-1, over kF: {displacement / kF:.4f}")
print(f"lower branch only (E_F = -E_so/2, Rashba): {lower_only:.4f} e/(8 pi)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
effective mass: 0.067 m_e; density: 2.0e+11 cm^-2
beta: 0.40 meV nm; cubic gamma: 10.0 meV nm^3
Fermi wavevector: 0.1121 nm^-1; Fermi energy: 7.15 meV
spin tilt, evolved / formula: -4.02493e-06 / -4.02437e-06
Clean slow-field Hall value, units e/(8 pi):
  alpha = 0.00 meV nm: -1.00000
  alpha = 0.20 meV nm: -1.00000
  alpha = 0.39 meV nm: -1.00000
  alpha = 0.40 meV nm: +0.00000
  alpha = 0.41 meV nm: +1.00000
  alpha = 0.60 meV nm: +1.00000
winding of spin-orbit field, alpha = 0.20 meV nm: -1.000
longitudinal spin response there: +0.5000 e/(8 pi)
  Hall value, field at +45 deg: -1.5000 e/(8 pi)
  Hall value, field at -45 deg: -0.5000 e/(8 pi)
winding of spin-orbit field, alpha = 0.60 meV nm: +1.000
longitudinal spin response there: -0.6667 e/(8 pi)
  Hall value, field at +45 deg: +1.6667 e/(8 pi)
  Hall value, field at -45 deg: +0.3333 e/(8 pi)
Switched field, hbar s = 0.02 meV, units e/(8 pi):
  alpha = 0.30 meV nm: -0.7402
  alpha = 0.35 meV nm: -0.4855
  alpha = 0.40 meV nm: +0.0000
  alpha = 0.45 meV nm: +0.4863
  alpha = 0.50 meV nm: +0.7426
width delta = hbar s/(2 kF): 0.0892 meV nm
e/(8 pi) as sheet conductance (times 2e/hbar): 19.370 uS
current per width at 0.1 V/cm: 0.1937 nA/um
drive frequency: 4.0 GHz; photon energy: 0.01654 meV
  ac Hall value, alpha = 0.20 meV nm: -1.0841 e/(8 pi)
  ac Hall value, alpha = 0.40 meV nm: +0.0000 e/(8 pi)
  ac Hall value, alpha = 0.60 meV nm: +1.0788 e/(8 pi)
smallest splitting, alpha = 0.20: 0.0448 meV = 10.84 GHz
same with cubic term: 0.0308 meV = 7.44 GHz
cubic term moves sign change to alpha = 0.3372 meV nm
  with cubic term, alpha = 0.20 meV nm: -1.0000 e/(8 pi)
  with cubic term, alpha = 0.40 meV nm: +1.0000 e/(8 pi)
  with cubic term, alpha = 0.60 meV nm: +1.0000 e/(8 pi)
  cubic and ac together, alpha = 0.20 meV nm: -1.1851 e/(8 pi)
  cubic and ac together, alpha = 0.60 meV nm: +1.0463 e/(8 pi)
mobility: 5.0e+06 cm^2/Vs; transport time: 190.5 ps
omega tau: 4.79; hbar/tau: 0.00346 meV
temperature: 4.0 K; kT: 0.3447 meV; EF/kT: 20.7
thermal Hall values, alpha 0.20, 0.60: -1.000000, +1.000000 e/(8 pi)
hard-wall well width for beta/gamma: 15.71 nm
second subband above first: 68.2 meV
field-driven k displacement: 6.04e-04 nm^-1, over kF: 0.0054
lower branch only (E_F = -E_so/2, Rashba): 0.7071 e/(8 pi)
ALL CHECKS PASSED
```
